# Why B Read from a Tanabe-Sugano Diagram Depends on C/B: verification in Python

```python
"""
Result under test: a Tanabe-Sugano diagram is a slice at one ratio gamma = C/B.
For d^n in an octahedral field the Coulomb operator is A*n(n-1)/2 + B*W_B + C*W_C,
with the exact identity  W_C = n(n+2)/4 - S^2 + Q,  Q = P^dagger P,
P = sum over real d orbitals of (annihilate down)(annihilate up).
Hence maximum-spin spacings do not contain C, while lower-spin levels measured from
the lowest maximum-spin level do, and so do their crossovers with it. B read from an
energy that contains C is in general wrong if gamma is wrong.
Symbols: B, C Racah parameters; Delta octahedral splitting (e above t2);
N_e number of electrons in e orbitals; F0, F2, F4 Slater integrals F^k.
The common term A and the common one-electron energy are dropped.
Energies in the worked example are in cm^-1.
"""
import numpy as np
import scipy.sparse as sp
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.optimize import brentq, fsolve
from scipy.special import eval_legendre
from scipy import constants as const

# ---------- Coulomb integrals of real d orbitals by angular quadrature ----------
z_nodes, z_weights = np.polynomial.legendre.leggauss(8)
phi = 2 * np.pi * np.arange(12) / 12
z = np.repeat(z_nodes, 12)
x = np.sqrt(1 - z**2) * np.tile(np.cos(phi), 8)
y = np.sqrt(1 - z**2) * np.tile(np.sin(phi), 8)
weight = np.repeat(z_weights, 12) * 2 * np.pi / 12
c15 = np.sqrt(15 / (4 * np.pi))
orbitals = np.array([c15 * x * y, c15 * x * z, c15 * y * z,
                     c15 / 2 * (x**2 - y**2),
                     np.sqrt(5 / (16 * np.pi)) * (3 * z**2 - 1)])
assert np.allclose((orbitals * weight) @ orbitals.T, np.eye(5))
density = np.einsum('ap,bp,p->abp', orbitals, orbitals, weight).reshape(25, -1)
cos_angle = np.outer(x, x) + np.outer(y, y) + np.outer(z, z)
angular = {k: (density @ eval_legendre(k, cos_angle) @ density.T).reshape(5, 5, 5, 5)
           for k in (0, 2, 4)}
# Slater integrals for (A,B,C) = (0,1,0) and (0,0,1)
U_B = 49 * angular[2]
U_C = 1.4 * angular[0] + 7 * angular[2] + 12.6 * angular[4]
for U, expected in ((U_B, (4, -2, 3)), (U_C, (3, 1, 1))):
    J_same, J_diff, K_diff = U[0, 0, 0, 0], U[0, 0, 1, 1], U[0, 1, 0, 1]
    assert np.allclose((J_same, J_diff, K_diff), expected)

# ---------- Fock space of ten spin orbitals ----------
lower = sp.csr_matrix([[0., 1.], [0., 0.]])
parity = sp.diags([1., -1.])


def annihilator(j):
    op = sp.identity(1)
    for i in range(10):
        factor = parity if i < j else (lower if i == j else sp.identity(2))
        op = sp.kron(op, factor, format='csr')
    return op.tocsr()


ann = [annihilator(j) for j in range(10)]
up, down = ann[0::2], ann[1::2]
n_up = sum(a.T @ a for a in up).diagonal()
n_down = sum(a.T @ a for a in down).diagonal()
excite = [[(up[a].T @ up[b] + down[a].T @ down[b]).tocsr() for b in range(5)]
          for a in range(5)]
S_plus = sum(up[a].T @ down[a] for a in range(5))
sz = (n_up - n_down) / 2
S_squared = (S_plus.T @ S_plus + sp.diags(sz * (sz + 1))).tocsr()
pair = sum(down[a] @ up[a] for a in range(5))
Q_full = (pair.T @ pair).tocsr()


def coulomb(U, E):
    G = np.einsum('abcd,cdij->abij', U, E)
    return 0.5 * (np.matmul(E, G).sum(axis=(0, 1))
                  - np.einsum('abbd,adij->ij', U, E))


sector = {}
for n in range(2, 9):
    idx = np.where((np.rint(n_up + n_down) == n)
                   & (np.rint(n_up - n_down) == n % 2))[0]

    def block(op):
        return op[idx][:, idx].toarray()
    E = np.array([[block(excite[a][b]) for b in range(5)] for a in range(5)])
    W_B, W_C = coulomb(U_B, E), coulomb(U_C, E)
    N_e = E[3, 3] + E[4, 4]
    S2, Q = block(S_squared), block(Q_full)
    # exact operator identity for the coefficient of C
    assert np.allclose(W_C, n * (n + 2) / 4 * np.eye(len(idx)) - S2 + Q, atol=1e-9)
    s2_values, s2_vectors = np.linalg.eigh(S2)
    for twice_S in range(n % 2, min(n, 10 - n) + 1, 2):
        S = twice_S / 2
        V = s2_vectors[:, abs(s2_values - S * (S + 1)) < 1e-7]
        sector[n, S] = [V.T @ M @ V for M in (W_B, W_C, N_e, Q)]


def solve(n, S, B, C, Delta):
    wb, wc, ne, _ = sector[n, S]
    return np.linalg.eigh(B * wb + C * wc + Delta * ne)


def levels(n, S, B, C, Delta):
    return solve(n, S, B, C, Delta)[0]


def mean_in_level(n, S, B, C, Delta, first, size, which):
    """Average of N_e (which=2) or Q (which=3) over a degenerate level."""
    v = solve(n, S, B, C, Delta)[1][:, first:first + size]
    return np.trace(v.T @ sector[n, S][which] @ v) / size


def degeneracy(energies, value, tol):
    return int(np.sum(abs(energies - value) < tol))


# ---------- maximum-spin spacings, and lower bound on C slopes ----------
for n in range(2, 9):
    S_max = min(n, 10 - n) / 2
    q_values = np.linalg.eigvalsh(sector[n, S_max][3])
    assert np.allclose(q_values, max(0, n - 5), atol=1e-9)
    for Delta in (7., 19., 33.):
        hs_1, hs_2 = (levels(n, S_max, 1., C, Delta) for C in (3.5, 6.0))
        assert np.allclose(hs_1 - hs_1[0], hs_2 - hs_2[0], atol=1e-8)
        for (m, S) in sector:
            if m == n and S < S_max:
                rise = (levels(n, S, 1., 6.0, Delta) - hs_2[0]
                        - levels(n, S, 1., 3.5, Delta) + hs_1[0]) / 2.5
                assert rise.min() >= S_max * (S_max + 1) - S * (S + 1) - 1e-8

# ---------- d5: level at 10B+5C for every Delta ----------
for Delta in (3.3, 11.7, 24.1):
    for gamma in (3.5, 6.0):
        gaps = levels(5, 1.5, 1., gamma, Delta) - levels(5, 2.5, 1., gamma, Delta)[0]
        assert degeneracy(gaps, 10 + 5 * gamma, 1e-7) == 3

# ---------- strong-field limits ----------
huge = 1e5
for gamma in (3.5, 6.0):
    gap_2E = levels(3, .5, 1., gamma, huge)[0] - levels(3, 1.5, 1., gamma, huge)[0]
    assert abs(gap_2E - (9 + 3 * gamma)) < 0.02
    singlets = levels(6, 0., 1., gamma, huge)
    quintet = levels(6, 2., 1., gamma, huge)[0]
    assert abs(singlets[0] - quintet + 2 * huge - (5 + 8 * gamma)) < 0.02
    assert np.allclose(singlets[1:4] - singlets[0] - huge, -gamma, atol=0.02)
    assert np.allclose(singlets[4:7] - singlets[0] - huge, 16 - gamma, atol=0.02)

# ---------- gamma from the radial function (Hartree atomic units) ----------
r = np.linspace(0, 20, 40001)[1:]


def radial_gamma(exponents):
    R = sum(z_exp**3.5 * r**2 * np.exp(-z_exp * r) for z_exp in exponents)
    rho = R**2 * r**2
    rho = rho / trapezoid(rho, r)
    F = {k: 2 * trapezoid(rho * r**(-k - 1.) *
                          cumulative_trapezoid(rho * r**k, r, initial=0), r)
         for k in (2, 4)}
    ratio = F[4] / F[2]
    B_rad, C_rad = F[2] / 49 - 5 * F[4] / 441, 35 * F[4] / 441
    assert abs(C_rad / B_rad - 35 * ratio / (9 - 5 * ratio)) < 1e-9
    return ratio, C_rad / B_rad


ratio_1, gamma_1 = radial_gamma([5.])
ratio_2, gamma_2 = radial_gamma([5., 2.])
assert abs(radial_gamma([10.])[1] - gamma_1) < 1e-4   # grid error only
assert abs(radial_gamma([10., 4.])[1] - gamma_2) < 1e-4
assert abs(gamma_2 - gamma_1) > 0.02
print("Single-exponential 3d (5 /bohr): F4/F2 = %.4f, C/B = %.3f" % (ratio_1, gamma_1))
print("Two-exponential 3d (5, 2 /bohr): F4/F2 = %.4f, C/B = %.3f" % (ratio_2, gamma_2))

# ---------- d3: reading B from the 2E level ----------
B_true, Delta_true, gamma_print = 700., 20000., 4.5
to_meV = const.h * const.c * 100 / const.e * 1000


def gap_doublet(B, C, Delta):
    return levels(3, .5, B, C, Delta)[0] - levels(3, 1.5, B, C, Delta)[0]


quartets = levels(3, 1.5, B_true, 4.5 * B_true, Delta_true)
nu1, nu2 = quartets[1] - quartets[0], quartets[4] - quartets[0]
assert abs(nu1 - Delta_true) < 1e-6
B_safe = (nu2**2 - 3 * nu1 * nu2 + 2 * nu1**2) / (15 * nu2 - 27 * nu1)
assert abs(B_safe - B_true) < 1e-5
print("d3 model: B = %.0f, Delta = %.0f cm^-1; diagram C/B = %.1f"
      % (B_true, Delta_true, gamma_print))
print("d3 4T2 = %.1f, lower 4T1 = %.1f cm^-1 (any C)" % (nu1, nu2))
print("d3 B from these two quartet bands = %.2f cm^-1" % B_safe)
for gamma in (3.5, 4.0, 4.5, 5.0, 6.0):
    C_true = gamma * B_true
    E_2E = gap_doublet(B_true, C_true, Delta_true)
    B_read = brentq(lambda b: gap_doublet(b, gamma_print * b, Delta_true) - E_2E,
                    0.5 * B_true, 2 * B_true)
    for b, c in ((B_true, C_true), (B_read, gamma_print * B_read)):
        doublets = levels(3, .5, b, c, Delta_true)
        assert degeneracy(doublets, doublets[0], 1e-5) == 2
    estimate = (3 + gamma) / (3 + gamma_print)
    assert abs(B_read / B_true - estimate) < 0.05   # configuration mixing left out
    if gamma == gamma_print:
        assert abs(B_read - B_true) < 1e-5
    false_q = levels(3, 1.5, B_read, gamma_print * B_read, Delta_true)
    C_safe = brentq(lambda c: gap_doublet(B_safe, c, Delta_true) - E_2E, 1000, 7000)
    assert abs(C_safe - C_true) < 1e-3
    print("d3 true C/B %.1f: 2E = %.1f, first order %.0f cm^-1"
          % (gamma, E_2E, 9 * B_true + 3 * C_true))
    print("   read B = %.1f cm^-1, error %+.1f %%, estimate %+.1f %%"
          % (B_read, 100 * (B_read / B_true - 1), 100 * (estimate - 1)))
    print("   4T1 from read B = %.1f; recovered C = %.1f cm^-1"
          % (false_q[4] - false_q[0], C_safe))
print("C/B = 6.0 case: true B = %.2f meV, read B = %.2f meV"
      % (B_true * to_meV, B_read * to_meV))

# Hellmann-Feynman slope of 2E in C against a finite difference
C_test, step = 6 * B_true, 1.0
slope_2E = 3 + mean_in_level(3, .5, B_true, C_test, Delta_true, 0, 2, 3)
slope_fd = (gap_doublet(B_true, C_test + step, Delta_true)
            - gap_doublet(B_true, C_test - step, Delta_true)) / (2 * step)
assert abs(slope_2E - slope_fd) < 1e-5
print("d3 dE(2E)/dC at C/B = 6.0: %.4f" % slope_2E)

# ---------- d5: exact misreading of B ----------
for gamma in (3.5, 6.0):
    all_gaps = (levels(5, 1.5, B_true, gamma * B_true, 9000.)
                - levels(5, 2.5, B_true, gamma * B_true, 9000.)[0])
    energy = all_gaps[np.argmin(abs(all_gaps - (10 + 5 * gamma) * B_true))]

    def mismatch(b):
        g = (levels(5, 1.5, b, gamma_print * b, 9000.)
             - levels(5, 2.5, b, gamma_print * b, 9000.)[0])
        return np.sort(abs(g - energy))[2]
    b_d5 = B_true * (2 + gamma) / (2 + gamma_print)
    assert mismatch(b_d5) < 1e-5 and mismatch(B_true) > 100
    print("d5 B = 700, C/B %.1f: 4A1,4E at %.0f; read B = %.1f cm^-1 (%+.1f %%)"
          % (gamma, energy, b_d5, 100 * (b_d5 / B_true - 1)))

# ---------- crossovers, energies in units of B ----------


def d6_gap(Delta, gamma):
    return levels(6, 0., 1., gamma, Delta)[0] - levels(6, 2., 1., gamma, Delta)[0]


def d6_crossing(gamma):
    return brentq(d6_gap, 8, 40, args=(gamma,), xtol=1e-11)


for gamma in (3.5, 4.5, 6.0):
    cross_d3 = brentq(lambda d: gap_doublet(1., gamma, d) - d, 8, 40)
    cross_d6 = d6_crossing(gamma)
    singlets = levels(6, 0., 1., gamma, cross_d6)
    assert degeneracy(singlets, singlets[0], 1e-6) == 1
    q_mean = mean_in_level(6, 0., 1., gamma, cross_d6, 0, 1, 3)
    ne_mean = mean_in_level(6, 0., 1., gamma, cross_d6, 0, 1, 2)
    slope = (5 + q_mean) / (2 - ne_mean)
    slope_fd = (d6_crossing(gamma + 1e-3) - d6_crossing(gamma - 1e-3)) / 2e-3
    assert abs(slope - slope_fd) < 1e-4
    print("C/B %.1f: d3 2E=4T2 at Delta/B = %.3f" % (gamma, cross_d3))
    print("   d6 5T2=1A1 at Delta/B = %.3f (no mixing %.1f)"
          % (cross_d6, 2.5 + 4 * gamma))
    print("   d6 1A1: <Q> = %.3f, <N_e> = %.3f, dDelta_c/dC = %.3f"
          % (q_mean, ne_mean, slope))


def ground_spin(n, gamma, Delta):
    return min((levels(n, S, 1., gamma, Delta)[0], S) for (m, S) in sector if m == n)[1]


spin_diagram, spin_true = ground_spin(6, 4.5, 21.), ground_spin(6, 6.0, 21.)
assert spin_diagram == 0 and spin_true == 2
print("d6 Delta/B = 21: ground S = %.0f at C/B 4.5, S = %.0f at C/B 6.0"
      % (spin_diagram, spin_true))

# ---------- low-spin d6: two spin-allowed bands read with the wrong gamma ----------
B6, Delta6, gamma6 = 500., 20000., 6.0


def singlet_bands(B, C, Delta):
    e = levels(6, 0., B, C, Delta)
    return np.array([e[1] - e[0], e[4] - e[0]])


e6 = levels(6, 0., B6, gamma6 * B6, Delta6)
assert [degeneracy(e6, e6[i], 1e-5) for i in (0, 1, 4)] == [1, 3, 3]
assert ground_spin(6, gamma6, Delta6 / B6) == 0
bands = singlet_bands(B6, gamma6 * B6, Delta6)
args6 = (6, 0., B6, gamma6 * B6, Delta6)
q_ground = mean_in_level(*args6, 0, 1, 3)
band_slopes = np.array([mean_in_level(*args6, i, 3, 3) - q_ground for i in (1, 4)])
band_fd = (singlet_bands(B6, gamma6 * B6 + 1, Delta6)
           - singlet_bands(B6, gamma6 * B6 - 1, Delta6)) / 2
assert np.allclose(band_slopes, band_fd, atol=1e-5)


def band_residual(p):
    b, d = p[0] * B6, p[1] * Delta6
    return (singlet_bands(b, gamma_print * b, d) - bands) / 1000


scaled = fsolve(band_residual, [1., 1.], xtol=1e-11)
assert np.max(abs(band_residual(scaled))) < 1e-7
print("Low-spin d6 model: B = %.0f, Delta = %.0f cm^-1, C/B = %.1f"
      % (B6, Delta6, gamma6))
print("   1T1 = %.1f, 1T2 = %.1f cm^-1" % tuple(bands))
print("   slopes in C: 1T1 %+.4f, 1T2 %+.4f" % tuple(band_slopes))
print("   read at C/B 4.5: B = %.1f cm^-1 (%+.2f %%)"
      % (scaled[0] * B6, 100 * (scaled[0] - 1)))
print("   read at C/B 4.5: Delta = %.1f cm^-1 (%+.2f %%)"
      % (scaled[1] * Delta6, 100 * (scaled[1] - 1)))
print("done: every assertion held")
```

Running it gives:

```
Single-exponential 3d (5 /bohr): F4/F2 = 0.6522, C/B = 3.977
Two-exponential 3d (5, 2 /bohr): F4/F2 = 0.6194, C/B = 3.672
d3 model: B = 700, Delta = 20000 cm^-1; diagram C/B = 4.5
d3 4T2 = 20000.0, lower 4T1 = 27214.9 cm^-1 (any C)
d3 B from these two quartet bands = 700.00 cm^-1
d3 true C/B 3.5: 2E = 12554.4, first order 13650 cm^-1
   read B = 594.9 cm^-1, error -15.0 %, estimate -13.3 %
   4T1 from read B = 26314.8; recovered C = 2450.0 cm^-1
d3 true C/B 4.0: 2E = 13621.9, first order 14700 cm^-1
   read B = 647.4 cm^-1, error -7.5 %, estimate -6.7 %
   4T1 from read B = 26773.8; recovered C = 2800.0 cm^-1
d3 true C/B 4.5: 2E = 14688.4, first order 15750 cm^-1
   read B = 700.0 cm^-1, error +0.0 %, estimate +0.0 %
   4T1 from read B = 27214.9; recovered C = 3150.0 cm^-1
d3 true C/B 5.0: 2E = 15753.9, first order 16800 cm^-1
   read B = 752.7 cm^-1, error +7.5 %, estimate +6.7 %
   4T1 from read B = 27637.7; recovered C = 3500.0 cm^-1
d3 true C/B 6.0: 2E = 17882.5, first order 18900 cm^-1
   read B = 858.5 cm^-1, error +22.6 %, estimate +20.0 %
   4T1 from read B = 28426.9; recovered C = 4200.0 cm^-1
C/B = 6.0 case: true B = 86.79 meV, read B = 106.44 meV
d3 dE(2E)/dC at C/B = 6.0: 3.0386
d5 B = 700, C/B 3.5: 4A1,4E at 19250; read B = 592.3 cm^-1 (-15.4 %)
d5 B = 700, C/B 6.0: 4A1,4E at 28000; read B = 861.5 cm^-1 (+23.1 %)
C/B 3.5: d3 2E=4T2 at Delta/B = 17.551
   d6 5T2=1A1 at Delta/B = 15.164 (no mixing 16.5)
   d6 1A1: <Q> = 2.196, <N_e> = 0.075, dDelta_c/dC = 3.738
C/B 4.5: d3 2E=4T2 at Delta/B = 20.741
   d6 5T2=1A1 at Delta/B = 18.898 (no mixing 20.5)
   d6 1A1: <Q> = 2.168, <N_e> = 0.079, dDelta_c/dC = 3.731
C/B 6.0: d3 2E=4T2 at Delta/B = 25.464
   d6 5T2=1A1 at Delta/B = 24.490 (no mixing 26.5)
   d6 1A1: <Q> = 2.140, <N_e> = 0.083, dDelta_c/dC = 3.725
d6 Delta/B = 21: ground S = 0 at C/B 4.5, S = 2 at C/B 6.0
Low-spin d6 model: B = 500, Delta = 20000 cm^-1, C/B = 6.0
   1T1 = 17994.9, 1T2 = 24749.3 cm^-1
   slopes in C: 1T1 -0.5896, 1T2 -0.7027
   read at C/B 4.5: B = 495.0 cm^-1 (-1.00 %)
   read at C/B 4.5: Delta = 19518.9 cm^-1 (-2.41 %)
done: every assertion held
```
